\section*{Oxide thickness from accumulation capacitance with a silicon charge centroid}

\section{Problem}

A metal-gate capacitor on silicon has a measured accumulation capacitance of $2\ \mu\mathrm{F/cm^2}$. The charge centroid in the silicon lies 1 nm from the interface with the insulator. Take relative permittivities $k_{\rm ox}=3.9$ for SiO$_2$ and $k_{\rm Si}=11.7$ for silicon.

(a) Find the equivalent oxide thickness (EOT) after removing the centroid contribution.

(b) A charge centroid may describe all the accumulated charge or the charge added by the measuring signal. Which one belongs in the calculation, and what changes if the quoted value is the other one?

(c) How sensitive is the result to its two inputs, and which neglected effects could alter it?

\section{Conventions and assumptions}

The EOT is the thickness of SiO$_2$ that has the same capacitance per area as the actual insulator. For layers of thickness $t_i$ and relative permittivity $k_i$ in series, it is $k_{\rm ox}\sum_i t_i/k_i$. It describes the insulator alone. The capacitance-equivalent thickness (CET) is the SiO$_2$ thickness that would give the whole measured capacitance, silicon response included.

The algebra uses atomic units with $4\pi\varepsilon_0=1$ and unit elementary charge. A layer of thickness $t$ then has capacitance per area $k/(4\pi t)$. To return to SI units, replace $1/(4\pi)$ by $\varepsilon_0$.

The coordinate $x$ starts at the interface and increases into the silicon. The structure varies along $x$ only. The capacitance $C=dQ/dV$ is a small-signal quantity, already corrected for leakage and series resistance. For the main result the metal has negligible screening length, no charge lies in the insulator, and no interface trap follows the signal.

\section{The voltage across the silicon}

Let the gate voltage rise by $\delta V$ on an n-type sample. The gate gains a positive charge $s$ per area, and the silicon gains electrons of total charge $-s$. Write the added charge density as $-s\,p(x)$, where
\begin{equation}
\int_0^\infty p(x)\,dx=1,\qquad
z_{\rm ac}=\int_0^\infty x\,p(x)\,dx .
\end{equation}
The length $z_{\rm ac}$ is the centroid of the added charge.

The added field $\delta F$ obeys Gauss's law,
\begin{equation}
k_{\rm Si}\frac{d\,\delta F}{dx}=-4\pi s\,p(x).
\end{equation}
Deep in the silicon the added field vanishes, because the added charge has screened it. Integrating from $x$ to infinity gives
\begin{equation}
0-k_{\rm Si}\,\delta F(x)=-4\pi s\int_x^\infty p(x')\,dx',
\end{equation}
or
\begin{equation}
\delta F(x)=\frac{4\pi s}{k_{\rm Si}}P(x),\qquad
P(x)=\int_x^\infty p(x')\,dx'.
\end{equation}
The field at $x$ is therefore set by the fraction of added charge lying deeper than $x$.

The added voltage across the silicon is the integral of this field. Since $dP/dx=-p$, integration by parts gives
\begin{align}
\delta V_{\rm Si}
&=\frac{4\pi s}{k_{\rm Si}}\int_0^\infty P(x)\,dx\\
&=\frac{4\pi s}{k_{\rm Si}}
\left\{\left[xP(x)\right]_0^\infty+\int_0^\infty xp(x)\,dx\right\}\\
&=\frac{4\pi s}{k_{\rm Si}}z_{\rm ac}.
\end{align}
The boundary term is zero at $x=0$, and at large $x$ because the screened charge decays fast enough that $xP\to0$. The shape of $p$ has dropped out: two profiles with the same mean depth give the same voltage.

\section{Part (a): removing the silicon contribution}

The insulator carries no added charge, so its voltage is $4\pi s\,{\rm EOT}/k_{\rm ox}$. The two voltages add:
\begin{equation}
\delta V=4\pi s\left(\frac{\rm EOT}{k_{\rm ox}}
+\frac{z_{\rm ac}}{k_{\rm Si}}\right).
\end{equation}
Dividing by $s$ gives the reciprocal capacitance,
\begin{equation}
\frac1C=4\pi\left(\frac{\rm EOT}{k_{\rm ox}}
+\frac{z_{\rm ac}}{k_{\rm Si}}\right).
\end{equation}
Multiply by $k_{\rm ox}/(4\pi)$ and move the silicon term to the other side:
\begin{equation}
{\rm EOT}=\underbrace{\frac{k_{\rm ox}}{4\pi C}}_{\rm CET}
-\frac{k_{\rm ox}}{k_{\rm Si}}z_{\rm ac}.
\label{eq:eot}
\end{equation}

For the numbers, $2\ \mu\mathrm{F/cm^2}=0.02\ \mathrm{F/m^2}$. In SI units
\begin{equation}
{\rm CET}=\frac{3.9\times8.854\times10^{-12}\ \mathrm{F/m}}
{0.02\ \mathrm{F/m^2}}=1.727\ \mathrm{nm}.
\end{equation}
The centroid term is
\begin{equation}
\frac{3.9}{11.7}\times1\ \mathrm{nm}=0.333\ \mathrm{nm}.
\end{equation}
If the quoted centroid is that of the added charge, the answer is
\begin{equation}
\boxed{{\rm EOT}=1.727-0.333=1.39\ \mathrm{nm}=13.9\ \text{\AA}.}
\end{equation}

The factor $1/3$ is essential. A nanometre of silicon takes one third of the voltage that a nanometre of SiO$_2$ takes for the same charge. Subtracting the full nanometre would give 0.73 nm, which mixes lengths in two different dielectrics.

As a test of the formula, the field was integrated numerically for two added-charge profiles, both with a mean depth of 1 nm: a uniform one extending to 2 nm, and a smooth one proportional to $x^2e^{-3x}$ with $x$ in nm. With the EOT found above, both returned $2.000\ \mu\mathrm{F/cm^2}$.

Two limits show how the correction works. When $z_{\rm ac}\to0$, the silicon behaves as an ideal metal plate and EOT equals CET. When the insulator thickness tends to zero, $C$ tends to the silicon capacitance
\begin{equation}
C_{\rm Si}=\frac{k_{\rm Si}}{4\pi z_{\rm ac}},
\end{equation}
which is $10.36\ \mu\mathrm{F/cm^2}$ for a 1 nm centroid. A measured value above this would give a negative EOT and would show that the inputs are inconsistent. The fraction of CET removed is
\begin{equation}
\frac{(k_{\rm ox}/k_{\rm Si})z_{\rm ac}}{\rm CET}
=\frac{C}{C_{\rm Si}}=0.19 .
\end{equation}
If $C$ were doubled with the centroid held at 1 nm, CET would be 0.86 nm and EOT 0.53 nm. The subtraction would then remove 39\% of CET. Thin insulators thus demand a better knowledge of the centroid.

\section{Part (b): which centroid?}

\subsection{Relation between the two}

Let $n_N(x)$ be the electron density when the accumulated sheet density is $N$, and $n_0(x)$ the density at zero insulator field. The centroid of all the accumulated charge, called static here, is defined by
\begin{equation}
Nz_{\rm dc}=\int_0^\infty x\,[n_N(x)-n_0(x)]\,dx .
\end{equation}
A small increase of $N$ adds charge with the normalized profile $p=\partial n_N/\partial N$. Differentiating, with $n_0$ fixed, gives
\begin{equation}
z_{\rm ac}=\frac{d(Nz_{\rm dc})}{dN}
=z_{\rm dc}+N\frac{dz_{\rm dc}}{dN}.
\label{eq:acdc}
\end{equation}
If the layer is drawn closer to the interface as $N$ grows, the last term is negative and $z_{\rm ac}<z_{\rm dc}$. Besides adding electrons, the signal moves those already present towards the interface, which reduces the added first moment. Capacitance is a derivative, so $z_{\rm ac}$ belongs in Eq.~(\ref{eq:eot}).

No separate density-of-states, or quantum, capacitance is to be added. The applied voltage is a difference of Fermi levels. With the metal work function fixed, and the bulk band edge fixed relative to the bulk Fermi level, a change in that difference equals the change in electrostatic potential from the metal to the silicon bulk. The integral above is this whole change on the silicon side. The density of states affects it by shaping $p(x)$, including the tail that reaches the bulk.

\subsection{A self-consistent accumulation layer}

To compare the two centroids, the Schr\"odinger and Poisson equations were solved together for electrons on (100) silicon at 300 K. The model has $10^{18}\ \mathrm{cm^{-3}}$ donors, both groups of conduction valleys, Fermi statistics and an impenetrable barrier at the insulator. The insulator thickness was set to the 1.393 nm found above. The capacitance came from differences of potential, the centroids from the electron densities.

\begin{center}
\begin{tabular}{cccc}
$N$ ($10^{13}\ \mathrm{cm^{-2}}$) & $C$ ($\mu\mathrm{F/cm^2}$) & $z_{\rm ac}$ (nm) & $z_{\rm dc}$ (nm)\\
0.5 & 1.769 & 1.68 & 2.63\\
1.0 & 1.904 & 1.26 & 2.03\\
2.0 & 1.997 & 1.01 & 1.57
\end{tabular}
\end{center}

Removing $z_{\rm ac}$ returned the input thickness to within 0.005 nm at all three densities, as the test required. Removing $z_{\rm dc}$ instead gave 1.07, 1.14 and 1.21 nm, too small by 0.32, 0.26 and 0.19 nm. Doubling the grid step changed $z_{\rm ac}$ at $10^{13}\ \mathrm{cm^{-2}}$ by 0.0035 nm. Because the thickness was an input, this comparison tests the electrostatic extraction; it does not measure the thickness of a real insulator.

The table also agrees with Eq.~(\ref{eq:acdc}). Between the last two rows, $Nz_{\rm dc}$ rises from 2.03 to 3.14 in units of $10^{13}\ \mathrm{cm^{-2}\,nm}$ while $N$ rises by one unit. The mean $z_{\rm ac}$ over that interval is therefore 1.11 nm, which lies between the tabulated 1.26 and 1.01 nm.

\subsection{If 1 nm was the static centroid}

The static value alone does not fix $z_{\rm ac}$; its variation with $N$ is also needed. At $10^{13}\ \mathrm{cm^{-2}}$ the model has $z_{\rm ac}/z_{\rm dc}=0.62$. Applying this ratio to a static centroid of 1 nm gives
\begin{equation}
{\rm EOT}\approx1.727-\frac{0.62}{3}\ \mathrm{nm}=1.52\ \mathrm{nm}.
\end{equation}
This only illustrates the size of the difference: in the model the static centroid falls to 1 nm only at fields far beyond the breakdown of SiO$_2$. The two readings of ``centroid'' differ by about 0.13 nm in EOT.

\section{Part (c): sensitivity and neglected effects}

\subsection{Input errors}

Differentiating Eq.~(\ref{eq:eot}) with respect to each input, with the other held fixed, gives
\begin{equation}
\frac{\partial\,{\rm EOT}}{\partial z_{\rm ac}}
=-\frac{k_{\rm ox}}{k_{\rm Si}},\qquad
\frac{\partial\,{\rm EOT}}{\partial C}
=-\frac{k_{\rm ox}}{4\pi C^2}=-\frac{\rm CET}{C}.
\end{equation}
A centroid larger by 0.1 nm lowers EOT by 0.033 nm. A capacitance larger by 1\% lowers it by 0.017 nm, which is 1.2\% of EOT. The relative error grows because the subtraction leaves a smaller length than CET.

\subsection{Insulator field and wavefunction penetration}

For an SiO$_2$ insulator at $N=10^{13}\ \mathrm{cm^{-2}}$ the field is 4.6 MV/cm and the insulator voltage 0.65 V. However, the model reaches the stated pair, $2\ \mu\mathrm{F/cm^2}$ and 1 nm, near $2\times10^{13}\ \mathrm{cm^{-2}}$. The field is proportional to $N$, so it is then about 9.3 MV/cm, close to a rough breakdown field of 10 MV/cm. The given data therefore imply strong bias in this model. The estimates that follow refer to $10^{13}\ \mathrm{cm^{-2}}$ unless stated otherwise.

A real barrier is finite, and electrons penetrate slightly into the insulator. An electron at $x>0$ contributes an oxide-equivalent depth $(k_{\rm ox}/k_{\rm Si})x$. One at $x<0$ contributes $x$ itself, a negative amount, because the potential it produces is dropped in oxide. For a 3.1 eV barrier and an oxide mass of 0.5 electron masses, the lowest state in the fixed self-consistent potential has a mean equivalent depth 0.04 nm smaller than with an impenetrable barrier. If this static shift is taken as a guide to the added charge, a centroid calculated with an impenetrable barrier makes EOT too small by about 0.04 nm; the self-consistent small-signal shift is of this size at $10^{13}\ \mathrm{cm^{-2}}$ and grows to 0.05 to 0.06 nm near $2\times10^{13}\ \mathrm{cm^{-2}}$. No such correction is due if the quoted 1 nm already includes penetration.

\subsection{Leakage and series resistance}

Direct tunnelling matters for SiO$_2$ this thin. A semiclassical estimate of the current density is
\begin{equation}
J\approx N f e^{-2S},\qquad
S=\int_0^{\rm EOT}\sqrt{2m_{\rm ox}[B-E_1-F_{\rm ox}y]}\,dy,
\end{equation}
in atomic units, where $y$ is the distance from the silicon into the insulator. Here $B$ is the barrier height and $E_1=0.21$ eV the lowest level, both measured from the silicon band edge at the interface; $m_{\rm ox}$ is the oxide mass and $F_{\rm ox}$ the insulator field. The attempt frequency $f$ is the spacing of the two lowest levels of the valleys with the heavy mass along $x$, divided by Planck's constant, which approximates the classical frequency of the bound motion at an energy between these levels. With $f=2.0\times10^{13}\ \mathrm{s^{-1}}$ and $e^{-2S}\approx10^{-7}$, the current density is about $3\ \mathrm{A/cm^2}$. This is an order of magnitude: the estimate puts all electrons in the lowest level and omits image forces and the matching of waves at the two interfaces.

Varying $N$ with $f$ and $E_1$ held fixed gives a leakage conductance $G$ of roughly $8\ \mathrm{S/cm^2}$. This value errs on the low side: letting $f$ and $E_1$ follow $N$ raises it to about 11, and including the higher levels, which hold about a third of the electrons, raises it to about $19\ \mathrm{S/cm^2}$. At 1 MHz the capacitive admittance $\omega C$ is $12.6\ \mathrm{S/cm^2}$, so the two currents are comparable. An ideal phase-sensitive measurement still separates them, but a series resistance mixes them. For resistance times area $R$, the total admittance per area is
\begin{equation}
Y=\frac{1}{R+1/(G+i\omega C)}
=\frac{G+i\omega C}{1+RG+i\omega RC}.
\end{equation}
Multiply numerator and denominator by $1+RG-i\omega RC$. The imaginary part of the numerator becomes
\begin{equation}
\omega C(1+RG)-G\,\omega RC=\omega C ,
\end{equation}
so the apparent parallel capacitance is
\begin{equation}
C_{\rm app}=\frac{{\rm Im}\,Y}{\omega}
=\frac{C}{(1+RG)^2+(\omega RC)^2}.
\end{equation}
For 50 ohm and an area of $10^{-5}\ \mathrm{cm^2}$, $R=5\times10^{-4}\ \mathrm{ohm\,cm^2}$. With the estimated $G$, a true $2\ \mu\mathrm{F/cm^2}$ then appears as about $1.98\ \mu\mathrm{F/cm^2}$, and CET is overestimated by about 0.01 nm. Since $G$ is known only to an order of magnitude, so is its share of this error: a $G$ four times larger would give about 0.05 nm. These figures hold at $10^{13}\ \mathrm{cm^{-2}}$. Near $2\times10^{13}\ \mathrm{cm^{-2}}$, where the model reaches the stated data, leakage through SiO$_2$ is more than ten times larger, and the uncorrected error in CET is estimated at roughly 0.2 to 0.4 nm. The correction for leakage and series resistance assumed at the start is then essential. At fixed area and frequency, a larger resistance or leakage increases this error.

\subsection{A polysilicon gate}

Suppose the gate is n$^+$ polysilicon with $N_{\rm p}=10^{20}$ donors per $\mathrm{cm^3}$. The positive gate bias that accumulates electrons in the substrate depletes this gate. In the depletion approximation, charge balance fixes the depletion width $W=N/N_{\rm p}$. With $y$ the distance from the insulator into the gate, the gate voltage drop follows from the first moment of its charge,
\begin{equation}
V_{\rm p}=\frac{4\pi}{k_{\rm Si}}\int_0^W yN_{\rm p}\,dy
=\frac{2\pi N_{\rm p}W^2}{k_{\rm Si}}
=\frac{2\pi N^2}{k_{\rm Si}N_{\rm p}} .
\end{equation}
Its derivative is
\begin{equation}
\frac{dV_{\rm p}}{dN}=\frac{4\pi N}{k_{\rm Si}N_{\rm p}}
=\frac{4\pi W}{k_{\rm Si}} .
\end{equation}
The small signal adds its charge at the depletion edge, so the full width $W$ enters, not the mean depth $W/2$. At $N=10^{13}\ \mathrm{cm^{-2}}$, $W=1$ nm and this approximation removes a further 0.333 nm. It omits the quantum repulsion of the gate electrons from the insulator, which at this density raises the correction by a further 0.1 to 0.2 nm; the addition shrinks as $N$ grows and is below 0.05 nm near $2\times10^{13}\ \mathrm{cm^{-2}}$. Without that addition, and with the same measured $C$ and silicon centroid, EOT would be 1.06 nm instead of 1.39 nm. At this density gate depletion is the largest of the neglected effects estimated here, and in the depletion approximation it grows in proportion to $N$. Near $2\times10^{13}\ \mathrm{cm^{-2}}$, where the model has a 1 nm centroid, $W=2$ nm, the correction is 0.67 nm and EOT would be about 0.73 nm.

\subsection{Interface traps}

Traps at the interface that follow the signal respond to the same surface potential as the silicon charge. Their capacitance $C_{\rm it}$ therefore adds to $C_{\rm Si}$:
\begin{equation}
\frac1C=\frac{4\pi\,{\rm EOT}}{k_{\rm ox}}
+\frac1{C_{\rm Si}+C_{\rm it}} .
\end{equation}
For $10^{12}$ traps per $\mathrm{cm^2}$ and eV, all responding, $C_{\rm it}=0.16\ \mu\mathrm{F/cm^2}$. At fixed measured $C$ the silicon term shrinks, and EOT rises by 0.005 nm. The effect is small because $C_{\rm it}$ is small beside the accumulation-layer capacitance of $10.36\ \mu\mathrm{F/cm^2}$.

\subsection{Comparison with real devices}

An EOT near 1.4 nm lies in the regime of thin SiO$_2$-like gate insulators. A polysilicon gate breaks the metal-gate assumption and, for the doping and charge above, moves the result by several tenths of a nanometre. The assumed trap density is high for a well-passivated silicon interface, where $10^{10}$ to $10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}$ is a rough typical range near midgap. In strong accumulation the Fermi level at the surface lies above the conduction-band edge, so traps in the gap stay mostly filled and the estimate with all of them responding is a cautious one. A high-permittivity insulator of the same EOT is physically thicker and has a lower internal field, so the field and tunnelling estimates for SiO$_2$ do not carry over to it. The accumulation model also omits exchange and correlation, nonparabolic bands and interface roughness; its centroids are rough sizes, not calibrated values.

\section*{Table of computed values}
\begin{verbatim}
Measured capacitance: 2.000 uF/cm2
Relative permittivities SiO2, Si: 3.9, 11.7
Given small-signal centroid: 1.000 nm
Capacitance-equivalent thickness CET: 1.7266 nm
Centroid part, oxide equivalent: 0.3333 nm
EOT: 1.3932 nm = 13.932 angstrom
Wrong result, full 1 nm subtracted: 0.7266 nm
EOT change for +0.1 nm centroid: -0.0333 nm
EOT change for +1 % capacitance: -0.0171 nm
Silicon layer capacitance: 10.359 uF/cm2
Field integration, smooth profile: 2.00000 uF/cm2
Field integration, box profile: 2.00000 uF/cm2
Model: T = 300 K, donors 1.0e+18 cm-3
Sheet density 5.0e+12 cm-2: C = 1.7693 uF/cm2
  z_ac = 1.675 nm, z_dc = 2.633 nm
  EOT back with z_ac 1.3933 nm, with z_dc 1.0741 nm
Sheet density 1.0e+13 cm-2: C = 1.9040 uF/cm2
  z_ac = 1.261 nm, z_dc = 2.030 nm
  EOT back with z_ac 1.3932 nm, with z_dc 1.1369 nm
Sheet density 2.0e+13 cm-2: C = 1.9967 uF/cm2
  z_ac = 1.009 nm, z_dc = 1.571 nm
  EOT back with z_ac 1.3932 nm, with z_dc 1.2059 nm
Change of z_ac on doubled grid step: 0.0035 nm
Ratio z_ac/z_dc at 1e13 cm-2: 0.621
EOT if 1 nm were z_dc, model ratio: 1.519 nm
Oxide field at 1e13 cm-2: 4.64 MV/cm
Oxide voltage at 1e13 cm-2: 0.646 V
Barrier 3.1 eV, oxide mass 0.5 electron masses
Penetration, EOT underestimated by: 0.0409 nm
Lowest level above surface band edge: 0.208 eV
Attempt frequency: 1.96e+13 1/s
Tunnelling factor exp(-2S): 9.51e-08
Wave equation / semiclassical growth: 1.125
Leakage, order of magnitude: 2.99e+00 A/cm2
Leakage conductance: 7.62e+00 S/cm2
omega C at 1 MHz: 12.57 S/cm2; G/(omega C): 0.61
Series resistance: 50 ohm on 1e-05 cm2
Apparent parallel capacitance: 1.9848 uF/cm2
Resulting CET error: 0.0132 nm
Polysilicon donors: 1.0e+20 cm-3
Polysilicon depletion width: 1.000 nm
Its oxide-equivalent part: 0.3333 nm
EOT if that gate were used: 1.0599 nm
Trap density 1e+12 cm-2 eV-1: C_it = 0.160 uF/cm2
EOT change if all traps respond: 0.0051 nm
\end{verbatim}
